RADIUS OF THE PRESSURE-TRANSFORMED ZONE UNDER AN INDENTER

The statement under comment: in the expanding-cavity model with yield stress Y, core radius a and plastic radius c, the pressure at radius r in the plastic zone is p(r) = 2Y ln(c/r). Material with transition pressure P_t is transformed out to

r_t = c exp(−P_t/(2Y)), provided r_t exceeds a.

[1] At "expanding-cavity model": what is assumed

The indenter is replaced by a hemispherical core of radius a, centred on the contact and loaded by a uniform hydrostatic pressure. The core consists of the indented solid. Around it lie a plastic shell, a ≤ r ≤ c, and an elastic region, r ≥ c. The further premises are:

• The stress field is that of a full sphere: it depends on r alone, and the two hoop stresses are equal.
• The solid is isotropic. It is linearly elastic up to yield and then flows at a constant yield stress Y, without hardening.
• The loading is slow, body forces are left out, and all stresses vanish far away.
• The whole shell a ≤ r ≤ c is at yield.
• A point counts as transformed when the hydrostatic pressure there is at least P_t, with P_t > 0. The transformation brings no strain and leaves Y unchanged.

The spherical field does not meet the condition of a traction-free flat surface. The normal to that surface is a hoop direction, so the field puts the hoop stress on it, and comment [4] shows that this stress is not zero in the elastic region. Taking the spherical field in spite of this is part of the model.

[2] At "pressure": the sign and the meaning

Tensile stress is positive. The radial stress is σ_r and each hoop stress is σ_θ. "Pressure" means minus the mean normal stress:

p = −(σ_r + 2σ_θ)/3.

It is not the radial compression −σ_r. The two differ in the plastic shell, and comment [7] gives the price of confusing them.

[3] At the equilibrium equation: where the factor 2 comes from

Cut a thin spherical shell, from r to r + dr, in half. Balance the forces on one half along its axis. The radial stress on a hemisphere of radius r acts through the projected area πr². The hoop stress acts on the cut ring of area 2πr dr. Hence

d(πr²σ_r) = 2πr σ_θ dr.

Carrying out the derivative and dividing by πr² dr gives

dσ_r/dr + 2(σ_r − σ_θ)/r = 0.

This holds in the elastic region and in the plastic shell, since no material law has been used.

[4] At "elastic region": why its pressure is zero

Let u(r) be the radial displacement. The strains are u′ in the radial direction and u/r in each hoop direction, so the volume strain is Δ = u′ + 2u/r. With the Lamé constant λ and the shear modulus G,

σ_r = λΔ + 2Gu′,
σ_θ = λΔ + 2Gu/r.

Put these into the equilibrium equation:

λΔ′ + 2G(u″ + 2u′/r − 2u/r²) = 0.

The bracket is Δ′, so (λ + 2G)Δ′ = 0 and Δ is a constant, written 3B. Integrating u′ + 2u/r = 3B gives

u = Br + A/r².

The mean normal stress is (λ + 2G/3)Δ. It must vanish far away, so B = 0. But Δ is the same at every r ≥ c, so the pressure is zero throughout the elastic region. What remains is pure shear:

σ_r = −4GA/r³,
σ_θ = 2GA/r³.

An expanding core pushes material outward, so A > 0.

[5] At "yield stress Y": which criterion, and which sign

With two equal hoop stresses, the stress state is a hydrostatic part plus a uniaxial part of size |σ_θ − σ_r|. The Tresca and von Mises criteria, both calibrated by the uniaxial yield stress, therefore give the same condition, |σ_θ − σ_r| = Y.

In the elastic region σ_θ − σ_r = 6GA/r³. This is positive and largest at the inner edge r = c, where it must equal Y. Hence A = Yc³/(6G), and

σ_r(c) = −2Y/3,
σ_θ(c) = Y/3.

The shear modulus has dropped out. The sign found at r = c carries over into the shell: the stress difference has constant size Y there, and a continuous field cannot jump from +Y to −Y. So σ_θ − σ_r = Y for a ≤ r ≤ c.

[6] At "2Y ln(c/r)": the integration and the vanishing constant

In the shell the equilibrium equation becomes

dσ_r/dr = 2Y/r.

The radial stress is continuous at r = c, because the traction on one side balances that on the other. Integrating from r to c gives

σ_r(r) = −2Y/3 − 2Y ln(c/r),
σ_θ(r) = Y/3 − 2Y ln(c/r).

Now form the pressure:

p = −(σ_r + 2σ_θ)/3
  = −σ_r − 2Y/3
  = 2Y ln(c/r).

The constant 2Y/3 in the radial stress is cancelled by the hoop stresses. The pressure thus starts from zero at r = c, in agreement with the zero pressure of the elastic region.

[7] At "transforms out to r_t": the inversion

For a ≤ r ≤ c the pressure falls steadily as r grows, since dp/dr = −2Y/r < 0. The condition p ≥ P_t therefore reads

2Y ln(c/r) ≥ P_t
ln(c/r) ≥ P_t/(2Y)
r ≤ c exp(−P_t/(2Y)) = r_t.

Since P_t > 0, r_t is smaller than c. No point of the elastic region qualifies, because p = 0 there.

For P_t ≥ 2Y/3 and r_t ≥ a, setting the radial compression −σ_r equal to P_t instead would give the radius c exp(1/3 − P_t/(2Y)). It lies in the shell and is too large by the factor exp(1/3).

[8] At "provided r_t exceeds a": what happens otherwise

The logarithm belongs to the shell and must not be continued into the core. The core is hydrostatic, and its pressure balances the radial traction at r = a:

p_core = −σ_r(a) = 2Y ln(c/a) + 2Y/3.

The pressure just outside the core is 2Y ln(c/a). So p drops by 2Y/3 on crossing the core boundary outward, although σ_r is continuous. The jump sits in the hoop stress. Three cases follow:

• P_t < 2Y ln(c/a): the core and part of the shell are transformed, and the boundary is at r_t > a.
• 2Y ln(c/a) ≤ P_t ≤ 2Y ln(c/a) + 2Y/3: the core is transformed, and the boundary is at a.
• P_t > 2Y ln(c/a) + 2Y/3: nothing is transformed.

In the second case the formula gives r_t ≤ a, yet the transformed zone has not disappeared. A value of r_t below a does not by itself decide between the second and third cases; the core pressure does.

[9] At "plastic radius c": an input that can be exchanged

The formula needs c. If the core pressure is known instead, the balance in [8] gives c = a exp(p_core/(2Y) − 1/3), and therefore

r_t = a exp[(p_core − P_t)/(2Y) − 1/3].

For the transformed zone to reach beyond the core, p_core must exceed P_t by more than 2Y/3. Reaching P_t in the core is not enough.

[10] An illustration: a model solid

The model solid has an assumed transition pressure P_t = 10 GPa and an assumed yield stress Y = 5 GPa. The indentation has an assumed core radius a = 500 nm and an assumed plastic radius c = 1500 nm. The resulting lengths and pressures belong to this model indentation.

First check the proviso. The pressure just outside the core is

2Y ln(c/a) = 11.0 GPa,

which exceeds P_t. The first case of [8] applies, and

r_t = c exp(−P_t/(2Y)) = 552 nm.

The transformed zone is the core plus a surrounding layer of thickness r_t − a = 51.8 nm. The core pressure that belongs to these inputs is

p_core = 14.3 GPa.

Using the radial compression in place of the pressure would have put the boundary at 770 nm.

The effect of a small change in the transition pressure follows from the derivative at fixed c and Y:

∂r_t/∂P_t = −r_t/(2Y) = −55.2 nm/GPa.

A higher transition pressure thus draws the boundary inward. It reaches the core when P_t equals the 11.0 GPa found just outside the core.